# Fowler–Nordheim current at zero temperature, prefactor and mass ratio included

## What the exponent alone leaves undetermined

For an aluminium gate on silicon dioxide at 10 MV/cm, a simple barrier model gives an electron at the Fermi level a tunnelling probability of about $10^{-11}$. This number does not say whether the leakage is a nanoampere or an ampere per square centimetre. That depends on how many electrons strike the barrier, from which directions, and how fast their transmission falls below the Fermi level.

The same gap appears when measured currents are analysed. The logarithm of $J/F^2$ plotted against $1/F$ has a slope set by $\sqrt{m_x}\,\phi^{3/2}$, where $m_x$ is the oxide mass along the field and $\phi$ the barrier height. The slope cannot separate the two. The intercept could help, but it contains a mass ratio, and a wrong ratio there gives a wrong barrier. The error is the same factor if the ratio is entered as a fixed number, and a different factor if the ratio contains the fitted $m_x$.

The model has these parts. A free-electron metal of mass $m$ and Fermi energy $E_F$, measured from its band bottom, fills $x<0$ at zero temperature. The oxide begins at $x=0$. Its barrier is $\phi$ above the Fermi level there and falls linearly in a uniform field. The symbols $q$, $F$ and $J$ denote magnitudes. The oxide thickness $t$ makes $qFt$ exceed $\phi$ by enough that every electron contributing to the current, including those somewhat below the Fermi level, leaves the barrier inside the oxide. For these electrons the barrier is a triangle.

## Simplest case: one electron at normal incidence

Let the electron lie $\varepsilon$ below the Fermi level. Its decay constant in the oxide follows from

$$\kappa^2(x)=\frac{2m_x}{\hbar^2}\,(\phi+\varepsilon-qFx),$$

which vanishes at $x_t=(\phi+\varepsilon)/(qF)$. The WKB transmission is $T=\exp(-2\int_0^{x_t}\kappa\,dx)$. Since

$$\int_0^{x_t}\sqrt{\phi+\varepsilon-qFx}\;dx=\frac{2(\phi+\varepsilon)^{3/2}}{3qF},$$

it becomes

$$T(\varepsilon)=\exp\left[-\frac{4\sqrt{2m_x}\,(\phi+\varepsilon)^{3/2}}{3\hbar qF}\right].$$

At the Fermi level this is $e^{-B/F}$, with

$$B=\frac{4\sqrt{2m_x}\,\phi^{3/2}}{3\hbar q}.$$

With $\kappa_0=\sqrt{2m_x\phi}/\hbar$, the exponent is $B/F=\tfrac23\cdot2\kappa_0\,\phi/(qF)$, two thirds of that of a rectangular barrier of the same height and width.

**Limit: a thick barrier, solved as a wave.** The exponential can be compared with the Schrödinger equation on an endless ramp. Put $L^3=\hbar^2/(2m_xqF)$ and $z=[\phi/(qF)-x]/L$. At the Fermi level the equation is $\psi''=z\psi$, with primes on $z$. The solution $\psi=\mathrm{Bi}(z)+i\,\mathrm{Ai}(z)$ tends far to the right to $\pi^{-1/2}|z|^{-1/4}e^{i(\zeta+\pi/4)}$, with $\zeta=\frac23|z|^{3/2}$, which is an outgoing wave. Its local wavenumber is $\sqrt{|z|}/L$, so its particle flux is $\hbar/(\pi m_xL)$.

At the interface $z_0=\phi/(qFL)$ is large and $\mathrm{Bi}$ dominates:

$$\psi(0)\approx\pi^{-1/2}z_0^{-1/4}e^{S},\qquad S=\tfrac23z_0^{3/2},\qquad \frac{d\psi}{dx}\approx-\kappa_0\psi .$$

Here $\sqrt{z_0}=\kappa_0L$, so $2S=\frac43\kappa_0\phi/(qF)=B/F$. In the metal the wave is $ae^{ikx}+be^{-ikx}$. Continuity of $\psi$ and of its derivative divided by the mass gives

$$a+b=\psi(0),\qquad a-b=ir\,\psi(0),\qquad r=\frac{m\kappa_0}{m_xk}.$$

Hence $|a|^2=\frac14(1+r^2)|\psi(0)|^2$. Dividing the outgoing flux by the incident flux $\hbar k|a|^2/m$,

$$T_{\rm wave}\approx\frac{4m\sqrt{z_0}}{m_xkL(1+r^2)}\,e^{-2S}=\frac{4r}{1+r^2}\,e^{-B/F}.$$

The exponent is confirmed. The bare WKB exponential omits the factor $4r/(1+r^2)$, which is at most 2 and depends on how well the velocities match at the interface. The derivation below keeps the bare exponential, and the factor returns in the example.

## Adding the electrons, with equal parallel masses

The sum over occupied states with two spins is

$$J=\frac{2q}{(2\pi)^3}\int_{k_x>0}d^3k\;v_x\,T .$$

The anode sends nothing back into the important states: if it is the same metal, its Fermi level lies $qFt$ lower, and deeper states, where both sides are full, have negligible transmission.

Suppose first that the oxide mass parallel to the interface equals $m$. The parallel wavevector $\mathbf k_\parallel$ is conserved at a smooth interface, so the parallel kinetic energy is the same on both sides. It cancels, and $T$ depends on the normal energy $E_x=\hbar^2k_x^2/2m$ alone.

For fixed $E_x$, occupied states fill a disk $k_\parallel^2\le2m(E_F-E_x)/\hbar^2$, whose area is $2\pi m(E_F-E_x)/\hbar^2$. Also $v_x\,dk_x=dE_x/\hbar$. Therefore

$$J=\frac{2q}{8\pi^3\hbar}\int_0^{E_F}\frac{2\pi m(E_F-E_x)}{\hbar^2}\,T\,dE_x
=\frac{qm}{2\pi^2\hbar^3}\int_0^{E_F}(E_F-E_x)\,T\,dE_x .$$

The factor multiplying $qT$ is the free-electron supply function. It vanishes at the Fermi level, because an electron with all its energy in normal motion has no parallel motion left to choose.

**Limit: no barrier.** With $T=1$ the integral gives $J=qmE_F^2/(4\pi^2\hbar^3)$. The one-way flux of an isotropic gas is its density times a quarter of its mean speed. Here the density is $k_F^3/(3\pi^2)$ and the mean speed $\frac34\hbar k_F/m$, so the current is $q\hbar k_F^4/(16\pi^2m)$. Inserting $E_F=\hbar^2k_F^2/2m$ shows that the two agree.

Now restore the barrier and put $\varepsilon=E_F-E_x$. Near the Fermi level,

$$(\phi+\varepsilon)^{3/2}\approx\phi^{3/2}+\tfrac32\phi^{1/2}\varepsilon .$$

Multiplying the second term by $4\sqrt{2m_x}/(3\hbar qF)$ gives $\varepsilon/d$, where

$$d=\frac{\hbar qF}{2\sqrt{2m_x\phi}}=\frac{qF}{2\kappa_0},\qquad T\approx e^{-B/F}e^{-\varepsilon/d}.$$

The energy $d$ is the depth over which transmission falls by a factor $e$. The remaining integral is elementary:

$$\int_0^{E_F}\varepsilon e^{-\varepsilon/d}d\varepsilon
=d^2\left[1-\left(1+\frac{E_F}{d}\right)e^{-E_F/d}\right].$$

For $E_F\gg d$ the bracket is one. With $d^2=\hbar^2q^2F^2/(8m_x\phi)$,

$$J=\frac{qm}{2\pi^2\hbar^3}\,\frac{\hbar^2q^2F^2}{8m_x\phi}\,e^{-B/F}
=\frac{q^3m}{16\pi^2\hbar m_x\phi}\,F^2e^{-B/F}.$$

One power of $F$ comes from the energy depth that contributes. The other comes from the supply, which grows in proportion to that depth.

**Limit: a shallow band.** If $E_F\ll d$, the integral tends to $E_F^2/2$, and $J$ becomes the barrier-free current above times $e^{-B/F}$. All electrons then tunnel about equally well, and the factor $F^2$ disappears. It therefore belongs to a deep Fermi sea.

## General parallel mass

The ratio $m/m_x$ rests on the assumption that the oxide has mass $m$ parallel to the interface and $m_x$ across it. Let the parallel mass be $m_t\le m$ instead. An electron of total energy $E$ now has

$$\frac{\hbar^2\kappa^2}{2m_x}=E_F+\phi-qFx-E+\frac{\hbar^2k_\parallel^2}{2m_t}
=E_F+\phi-qFx-W,$$

$$W=E-E_\parallel,\qquad E_\parallel=\frac{\hbar^2k_\parallel^2}{2m_t}.$$

Here $E_\parallel$ is the parallel energy the electron must have in the oxide. A light oxide mass makes it larger than the parallel energy in the metal, so oblique electrons face a higher effective barrier. The earlier $T(\varepsilon)$ still holds, with $\varepsilon=E_F-W$.

At fixed $\mathbf k_\parallel$, $v_x\,dk_x=dE/\hbar$. At fixed $E$, the area element is $\pi\,d(k_\parallel^2)=(2\pi m_t/\hbar^2)\,dE_\parallel$, and $dE_\parallel$ has the same magnitude as $dW$. Thus

$$J=\frac{qm_t}{2\pi^2\hbar^3}\iint T(W)\,dE\,dW .$$

The allowed region follows from $k_x^2\ge0$, which requires $E_\parallel\le(m/m_t)E$. For $0\le W\le E_F$ every $E$ between $W$ and $E_F$ satisfies this, because $E_\parallel=E-W\le E$. The integral over $E$ therefore gives $E_F-W$, and the supply is

$$N(W)=\frac{m_t}{2\pi^2\hbar^3}(E_F-W).$$

If $m_t<m$ there are also oblique states with $W<0$. They need $E\ge|W|/(m/m_t-1)$, so their range of $E$ is shorter than $E_F-W$. They lie more than $E_F$ below the Fermi level in $W$, where transmission is negligible when $E_F\gg d$. The previous integral applies with $m$ replaced by $m_t$ in the supply:

$$\boxed{J=\frac{q^3m_t}{16\pi^2\hbar m_x\phi}\,F^2
\exp\left[-\frac{4\sqrt{2m_x}\,\phi^{3/2}}{3\hbar qF}\right]}$$

This is the leading result for $d\ll\phi$, $d\ll E_F$ and $d\ll qFt-\phi$. The emitter mass has gone. This rests on conservation of $\mathbf k_\parallel$, which an amorphous oxide or a rough interface need not obey exactly. For $m_t=m$ the earlier formula returns. For an isotropic oxide, $m_t=m_x$, the masses cancel from the prefactor and remain in the exponent. In that case the intercept of the plot formally gives $\phi$, and the slope then gives $m_x$. This is not a reliable way to measure a real barrier, because any factor missing from the prefactor enters the inferred $\phi$ inversely. The interface factor of nearly 2 found in the example would by itself roughly halve the inferred $\phi$. At fixed slope $m_x$ varies as $\phi^{-3}$, so this factor alone would multiply the inferred mass by more than seven. Other corrections to the intercept can add to this error or partly offset it.

**Limit: count the open channels.** Close to the Fermi level,

$$T\approx e^{-B/F}e^{-(E_F-E)/d}e^{-E_\parallel/d}.$$

The number of parallel channels per area, weighted by the last factor, is

$$\int\frac{d^2k_\parallel}{(2\pi)^2}\,e^{-E_\parallel/d}=\frac{m_td}{2\pi\hbar^2}.$$

Each carries $2q/(2\pi\hbar)$ per unit energy for two spins, over an energy width $d$. The product is $qm_td^2e^{-B/F}/(2\pi^2\hbar^3)$, which is the boxed result before $d^2$ is inserted. The prefactor thus measures a narrow range of parallel wavevectors, of width about $\sqrt{2m_td}/\hbar$, in which the emitter mass does not appear. Once $E_F\gg d$, a larger Fermi energy no longer raises the current given by the bare WKB exponential. The interface factor omitted here still depends on the emitter's mass and Fermi energy.

## How far the straight-line exponent can be trusted

The function $(\phi+\varepsilon)^{3/2}$ is convex, so it lies above its tangent. The true WKB transmission is therefore below the exponential used here. The true supply is nowhere above the straight line, and extending the integral to infinite depth adds a positive amount. The boxed formula is therefore an upper bound on the WKB integral as long as the contributing electrons all see the full triangle, which needs $qFt-\phi\gg d$. Otherwise electrons deeper than $qFt-\phi$ reach the anode under the barrier, their action is cut short, and the bound fails. With the parameters of the example below at 10 MV/cm, the integral is 1.17 times the closed form for $t=3.3$ nm and 0.99 times for $t=3.5$ nm.

The size of the gap follows from the next term, $\frac38\phi^{-1/2}\varepsilon^2$. Multiplied by the coefficient in the exponent it becomes

$$\frac{4\sqrt{2m_x}}{3\hbar qF}\,\frac{3\varepsilon^2}{8\sqrt\phi}=\frac{\varepsilon^2}{4\phi d}.$$

Since $\int_0^\infty\varepsilon^3e^{-\varepsilon/d}d\varepsilon=6d^4$, the integral changes from $d^2$ to $d^2-6d^4/(4\phi d)$, and

$$\frac{J_{\rm WKB}}{J}=1-\frac{3d}{2\phi}+O\left(\frac{d^2}{\phi^2}\right).$$

The mean depth of the emitted electrons, measured in $W$, is to leading order $\int\varepsilon^2e^{-\varepsilon/d}d\varepsilon/d^2=2d$.

**Limit: weak field.** As $F\to0$, in an oxide thick enough to keep $qFt-\phi\gg d$, $d/\phi$ vanishes in proportion to $F$ and the closed form approaches the WKB integral. The ratio $B/F=2\phi/(3d)$ grows at the same time, so a large exponent and a good linearization are one condition. On the plot of $\ln(J/F^2)$ against $1/F$, the correction $-3d/(2\phi)$ lowers the slope magnitude from $B$ to about $B-3dF/(2\phi)$.

## Numbers for an aluminium gate

Take rough typical values for electrons leaving aluminium into SiO$_2$: $\phi=3.2$ eV, $E_F=11.7$ eV, and an isotropic oxide mass of 0.42 electron masses. The emitter has the free electron mass. The oxide is 8 nm thick at 10 MV/cm, which is 1 V/nm, so it drops 8 V. The tunnelling distance is $3.2/1=3.2$ nm, well inside the film.

The decay constant is $\kappa_0=5.94$ nm$^{-1}$. Then

$$d=\frac{1\ \text{eV/nm}}{2\times5.94\ \text{nm}^{-1}}=0.084\ \text{eV},\qquad
\frac BF=\frac43\times5.94\times3.2=25.3 .$$

The Fermi-level transmission is $9.9\times10^{-12}$, and $B=253$ MV/cm. The isotropic prefactor $q^3/(16\pi^2\hbar\phi)$ is $4.82\times10^{-7}$ A/V$^2$; multiplied by $F^2$ it is $4.82\times10^7$ A/cm$^2$. Hence

$$J=4.82\times10^7\times9.87\times10^{-12}=4.8\times10^{-4}\ \text{A/cm}^2=4.8\ \text{A/m}^2 .$$

Gauss–Legendre integration over the filled Fermi sphere, with the action integrated numerically for every wavevector, gives $4.58\times10^{-4}$ A/cm$^2$. This is 0.9635 of the closed form; the first correction predicts $1-1.5\,d/\phi=0.9605$, with $d/\phi=0.0263$. The mean depth is 0.162 eV, against $2d=0.168$ eV.

With $m_t=m$ and all else fixed, the same integration gives $1.09\times10^{-3}$ A/cm$^2$. The two integrals differ by a factor of 2.38, which is $1/0.42$.

The field dependence is steep:

| Field (MV/cm) | Closed form (A/cm²) | Sphere integral (A/cm²) |
|---|---:|---:|
| 8 | $5.40\times10^{-7}$ | $5.24\times10^{-7}$ |
| 10 | $4.76\times10^{-4}$ | $4.58\times10^{-4}$ |
| 12 | $4.68\times10^{-2}$ | $4.47\times10^{-2}$ |

The slope between the outer integrated values gives 253.1 MV/cm, against $B=253.4$ MV/cm. The reduction, 0.34 MV/cm, has the predicted sign and roughly the first-order size: $1.5\times0.0263\times10\approx0.4$ MV/cm.

## What the model leaves out

**Interface and anode.** At the Fermi energy and normal incidence $r=\sqrt{m\phi/(m_xE_F)}=0.81$, so the matching factor is 1.955. The Airy solution gives 1.953 times the bare exponential. Since the current comes from a narrow cone near the Fermi level, this would nearly double $J$. If the anode is the same metal and the electron stays coherent, reflection there multiplies the transmission of this one electron by 0.70 to 1.40 as the thickness varies from 7 to 9 nm at fixed field. The spread of emitted energies reduces the swing of the current to roughly 15 % either way.

**Temperature.** At temperature $\Theta$, $E_F-W$ in the supply becomes $k_B\Theta\ln[1+e^{(E_F-W)/k_B\Theta}]$, the integral of the Fermi function above $W$. Numerical integration with the WKB transmission gives a current 1.18 times larger at 300 K.

**Barrier shape.** The classical image force subtracts $q^2/(16\pi\epsilon x)$ from the barrier. With a rough optical relative permittivity of 2.15, numerical integration of the action raises the Fermi-level exponential 11.7 times. A two-band oxide replaces the barrier energy $U$ in $\kappa^2$ by $U(1-U/E_g)$. For a rough gap $E_g=9$ eV, with $m_x$ and $\phi$ held fixed, the exponential rises 18 times. The two factors should not be multiplied, since both change the same integrand.

**Trapped charge.** Place $10^{12}$ electrons per cm$^2$ at mid-oxide and hold the gate voltage fixed. If the emitter-side field is $F'$, the field beyond the sheet is $F'+qn/\epsilon$, where $n$ is the sheet density. The unchanged voltage requires $F=F'+qn/(2\epsilon)$. With static relative permittivity 3.9 the emitter field falls by 0.23 MV/cm, and $J$ falls to 0.52 of its value. The electron still leaves the barrier before reaching the sheet.

Beside a real aluminium–oxide capacitor, the chosen barrier and mass are ordinary rough values, while 10 MV/cm is a stress field near breakdown. The assumption of a sharp triangle with a parabolic oxide band is the weakest: the image force and the two-band oxide each change the tunnelling exponential by more than a factor of ten. Lowering $\phi$ by 0.1 eV alone multiplies $J$ by 3.35. A barrier and mass fitted to measured currents absorb part of these effects, so they are parameters of the model used for the fit. For scale, a rough breakdown charge of 10 C/cm$^2$ would pass in $10/(4.76\times10^{-4})=2.1\times10^4$ s, or 5.8 h, if the current stayed constant. Trapping prevents that at fixed voltage, and the breakdown charge itself depends on the film and the stress, so this time is not a lifetime prediction.

The triangular formula already underestimates the WKB current when $qFt$ exceeds $\phi$ by less than about $3d$, and it fails once $qFt$ falls below $\phi$. The electron then reaches the anode while still under the barrier, the action stops at $x=t$, and the exponent derived here no longer applies.

Numbers in the example were calculated in double precision.
